# Steady state of simultaneous Si–H passivation and dissociation

An interfacial silicon atom with an unpaired bond, here a $P_{b0}$ centre of the (100)Si/SiO$_2$ interface and written $P_b$ for short, takes part in two reactions:

$$P_b+\mathrm{H_2}\;\xrightarrow{\;k_f\;}\;P_b\mathrm{H}+\mathrm{H},\qquad P_b\mathrm{H}\;\xrightarrow{\;k_d\;}\;P_b+\mathrm{H}. \tag{1}$$

The first passivates the centre and the second restores it. The derivation gives the unpassivated fraction as a function of time, its steady state, the temperature that minimises it after an anneal of finite length, and the energy balance of the two reactions.

## Premises and conventions

1. Every centre is either bare ($P_b$) or passivated ($P_b\mathrm{H}$). The total number of centres is fixed, and $n$ denotes the bare fraction.
2. The centres are independent and identical, so that one pair of rate constants serves for all of them.
3. The concentration $[\mathrm{H_2}]$, counted in molecules per volume of oxide at the interface, is constant in time and independent of temperature.
4. Atomic hydrogen released by either reaction leaves the interface without reacting with any centre. The reverse reactions are therefore absent.
5. The anneal is isothermal, and the rate constants follow the Arrhenius law with constant prefactors:

$$k_f=k_{f0}\,e^{-\beta E_f},\qquad k_d=k_{d0}\,e^{-\beta E_d},\qquad \beta=\frac{1}{k_BT}. \tag{2}$$

Here $k_f$ has the dimension volume per time and $k_d$ the dimension inverse time. The activation energies satisfy $E_d>E_f>0$. Two abbreviations are used throughout:

$$a=k_f[\mathrm{H_2}],\qquad \lambda=a+k_d .$$

## Relaxation to the steady state

A bare centre is passivated with probability $a$ per unit time, and a passivated one is restored with probability $k_d$ per unit time. The balance of the bare fraction is

$$\frac{dn}{dt}=-a\,n+k_d(1-n)=k_d-\lambda n. \tag{3}$$

Setting the derivative to zero gives the steady state

$$n_\infty=\frac{k_d}{k_d+k_f[\mathrm{H_2}]}. \tag{4}$$

Because $k_d=\lambda n_\infty$, equation (3) becomes $d(n-n_\infty)/dt=-\lambda(n-n_\infty)$. Its solution with initial value $n(0)$ is

$$n(t)=n_\infty+\left[n(0)-n_\infty\right]e^{-\lambda t},\qquad \lambda=k_f[\mathrm{H_2}]+k_d. \tag{5}$$

The relaxation rate is the sum of the two reaction rates, whichever side of $n_\infty$ the system starts from.

In the steady state both reactions run at the same rate per centre,

$$a\,n_\infty=k_d(1-n_\infty)=\frac{a\,k_d}{a+k_d}. \tag{6}$$

One passage through both reactions returns the centre to its initial state and turns one H$_2$ molecule into two H atoms. The steady state thus carries a net reaction $\mathrm{H_2}\to2\mathrm{H}$ at the rate (6), so it is not a thermal equilibrium.

## Temperature dependence of the steady state

Equation (4) gives $n_\infty/(1-n_\infty)=k_d/a$. By (2), the logarithm of this ratio has the derivative $-(E_d-E_f)$ with respect to $\beta$. Since $d\ln[n_\infty/(1-n_\infty)]=dn_\infty/[n_\infty(1-n_\infty)]$,

$$\frac{dn_\infty}{d\beta}=-(E_d-E_f)\,n_\infty(1-n_\infty)=-(E_d-E_f)\frac{a\,k_d}{\lambda^2}. \tag{7}$$

With $E_d>E_f$ the steady-state fraction rises with temperature. The relaxation rate rises as well, because

$$\frac{d\lambda}{d\beta}=-(E_fa+E_dk_d). \tag{8}$$

Heating therefore speeds up the approach to a steady state that contains more bare centres.

## The optimal temperature for a finite anneal

Let all centres be bare at the start, $n(0)=1$, and let the anneal time $t$ be fixed. Since $1-n_\infty=a/\lambda$, equation (5) reads

$$n=n_\infty+(1-n_\infty)e^{-\lambda t}=\frac{k_d+a\,e^{-\lambda t}}{\lambda}. \tag{9}$$

Differentiation of the first form gives

$$\frac{\partial n}{\partial\beta}=\left(1-e^{-\lambda t}\right)\frac{dn_\infty}{d\beta}-(1-n_\infty)\,t\,e^{-\lambda t}\,\frac{d\lambda}{d\beta}.$$

Inserting (7) and (8) and taking out a common positive factor yields

$$\frac{\partial n}{\partial\beta}=\frac{a\,e^{-\lambda t}}{\lambda^2}\left[\lambda t\,(E_fa+E_dk_d)-(E_d-E_f)\,k_d\left(e^{\lambda t}-1\right)\right]. \tag{10}$$

The bracket vanishes when

$$\Phi(\lambda t)=R,\qquad \Phi(y)=\frac{e^{y}-1}{y},\qquad R=\frac{E_f\,a/k_d+E_d}{E_d-E_f}. \tag{11}$$

**Existence and uniqueness.** The function $\Phi$ has the integral form

$$\Phi(y)=\int_0^1e^{ys}\,ds. \tag{12}$$

The integrand grows with $y$ for every $s>0$, so $\Phi$ is an increasing function. As $\lambda$ grows with temperature, $\Phi(\lambda t)$ does too. In contrast, $a/k_d$ is proportional to $e^{\beta(E_d-E_f)}$, so $R$ falls with temperature. The two sides of (11) can therefore cross at most once.

For $T\to0$ the product $\lambda t$ vanishes, $\Phi\to1$ and $R\to\infty$. For $T\to\infty$ the quantities $\lambda$ and $R$ approach

$$\lambda_*=k_{f0}[\mathrm{H_2}]+k_{d0},\qquad R_*=\frac{E_f\,k_{f0}[\mathrm{H_2}]/k_{d0}+E_d}{E_d-E_f}.$$

A crossing at finite temperature exists if and only if $\Phi(\lambda_*t)>R_*$. Since $e^{ys}>1+ys$ for $ys>0$, equation (12) gives $\Phi(y)>1+y/2$. It is therefore sufficient that

$$1+\tfrac12\lambda_*t\ge R_*. \tag{13}$$

**Nature of the extremum.** Below the crossing temperature $R>\Phi$, so (10) is positive and $n$ falls on heating. Above it the sign is reversed and $n$ rises. The crossing is thus the single minimum of $n$ over temperature, at the optimal temperature $T_{\rm opt}$.

**Effect of the anneal time.** At fixed temperature a longer anneal raises $\Phi(\lambda t)$ and leaves $R$ unchanged. The crossing then moves to a lower temperature. The minimum itself also becomes smaller, since by (9) the fraction at the old optimum already falls with time.

**Distance from the steady state.** From (9), the relative excess of $n$ over $n_\infty$ is $(a/k_d)e^{-\lambda t}$. The identity $e^{-\lambda t}=(1-e^{-\lambda t})/(e^{\lambda t}-1)$ and condition (11) turn this, at the optimum, into

$$\frac{n-n_\infty}{n_\infty}=\frac{1-e^{-\lambda t}}{\lambda t}\,\frac{(E_d-E_f)\,a}{E_fa+E_dk_d}<\frac{E_d-E_f}{E_f\,\lambda t}. \tag{14}$$

The inequality follows from $1-e^{-\lambda t}<1$ and $E_fa+E_dk_d>E_fa$. An optimum with large $\lambda t$ therefore lies close to the steady-state curve.

## Energy balance of the two reactions

Let $\mathcal E(X)$ be the energy of species $X$, with H and H$_2$ at rest in the oxide and far from other reactants. The reaction energies, products minus reactants, are

$$\Delta_f=\mathcal E(P_b\mathrm H)+\mathcal E(\mathrm H)-\mathcal E(P_b)-\mathcal E(\mathrm{H_2}),$$

$$\Delta_d=\mathcal E(P_b)+\mathcal E(\mathrm H)-\mathcal E(P_b\mathrm H).$$

In their sum the energies of the centre cancel:

$$\Delta_f+\Delta_d=2\mathcal E(\mathrm H)-\mathcal E(\mathrm{H_2})=D_{\rm ox}, \tag{15}$$

where $D_{\rm ox}$ is the dissociation energy of H$_2$ in the oxide. This is the energy of the net reaction found below equation (6).

The sum rule concerns reaction energies. To connect it with activation energies, identify $E_f$ and $E_d$ with the heights of the energy barriers above the reactants. Let $E_f'$ and $E_d'$ be the heights of the same barriers above the products, which are the barriers of the reverse reactions. Then $E_f=\Delta_f+E_f'$ and $E_d=\Delta_d+E_d'$, and (15) gives

$$E_f+E_d=D_{\rm ox}+E_f'+E_d'. \tag{16}$$

A barrier top lies no lower than the products, so $E_f'$ and $E_d'$ are not negative and $D_{\rm ox}\le E_f+E_d$. Equality holds when both reverse barriers vanish.

## Numerical illustration

Consider $P_{b0}$ centres annealed for 1800 s at 400 °C in forming gas, a mixture of 5 percent H$_2$ in N$_2$. All centres are bare at the start. The model parameters are assumed:

| Assumed quantity | Value |
|---|---|
| Prefactor $k_{f0}$ | 10⁻⁷ cm³/s |
| Activation energy $E_f$ | 1.5 eV |
| Prefactor $k_{d0}$ | 10¹³ s⁻¹ |
| Activation energy $E_d$ | 2.8 eV |
| Dissolved H$_2$ under pure H$_2$ at the same total pressure | 10¹⁸ cm⁻³ |
| Areal density of centres | 10¹² cm⁻² |

With a dissolved concentration proportional to the partial pressure (Henry's law), $[\mathrm{H_2}]$ is 5.00 × 10¹⁶ cm⁻³. Equation (2) then gives the rates at the anneal temperature:

- passivation, $a=k_f[\mathrm{H_2}]$: 0.0294 s⁻¹
- dissociation, $k_d$: 1.09 × 10⁻⁸ s⁻¹

The relaxation time $1/\lambda$ is 34.0 s, and the steady-state bare fraction (4) is 3.70 × 10⁻⁷. At the end of the anneal the relative excess over this value, $(a/k_d)e^{-\lambda t}$, is 2.7 × 10⁻¹⁷. The anneal has thus reached its steady state, with 3.70 × 10⁵ bare centres per cm².

Condition (13) is met, since its left side is 9.00 × 10¹⁵ and $R_*$ is 2.15. Solving (11) for the same anneal time gives an optimal temperature of 374 °C, where $\lambda t$ is 18.8. The bare fraction there is 1.58 × 10⁻⁷, which exceeds the steady-state value at that temperature by 4.61 percent. The anneal at 400 °C leaves 2.35 times as many bare centres as the optimal one: it lies on the high-temperature side of the minimum. By (16), the assumed activation energies bound the model's H$_2$ dissociation energy in the oxide by $D_{\rm ox}\le$ 4.30 eV.